# Two conducting layers, one Hall reading

**Lecturer:** A modulation-doped AlGaAs/GaAs stack with parallel conduction has two electron sheets: the channel (layer 1) and the doped barrier (layer 2). A Hall measurement returns one apparent sheet density $N_H$ and one apparent mobility $\mu_H$. Take a model stack with these assumed values:

| layer | sheet density (cm⁻²) | mobility (cm²/(V s)) |
|---|---|---|
| channel | $N_1$ = 4 × 10¹¹ | $\mu_1$ = 20000 |
| barrier | $N_2$ = 1.2 × 10¹² | $\mu_2$ = 1000 |

Now change one thing at a time, starting from this baseline and holding the rest fixed:

1. The barrier's sheet density doubles.
2. The barrier's mobility triples.
3. The channel's mobility halves.
4. A cold run is used to subtract the channel, but the channel's mobility is 1 % lower in the warm run.
5. An etch removes half the barrier's electrons, and 1 % of the channel's electrons disappear with them.

For the first three, what happens to $N_H$ and $\mu_H$? For the last two, what happens to the extracted barrier values? Give the sign first, then the size.

**Student:** Both layers hold electrons. Why doesn't the reading simply return $N_1+N_2$?

**Lecturer:** Because the layers share a field, and the faster one responds more strongly. The premises are that the contacts join both layers, the in-plane field is the same in both, each layer has a single mobility and a Hall factor of one, and $\mu_i B\ll 1$ in each. With $B$ along $+z$, the sheet currents to first order in $B$ are

$$j_x=\sum_i\left(eN_i\mu_iE_x-eN_i\mu_i^2B\,E_y\right),\qquad j_y=\sum_i\left(eN_i\mu_iE_y+eN_i\mu_i^2B\,E_x\right).$$

Define two sums:

$$\sigma_s=e\sum_i N_i\mu_i,\qquad P=e\sum_i N_i\mu_i^2 .$$

Setting $j_y=0$ gives $E_y=-(P/\sigma_s)B\,E_x$, while $j_x=\sigma_sE_x$ to this order. The sheet Hall coefficient is therefore

$$R_s=\frac{E_y}{j_xB}=-\frac{P}{\sigma_s^2}.$$

It is negative for electrons in this convention. So $\sigma_s$ and $P=-R_s\sigma_s^2$ add over layers; a hole layer would enter $P$ with a minus sign. The apparent quantities are

$$\mu_H=|R_s|\sigma_s=\frac{P}{\sigma_s},\qquad N_H=\frac{1}{e|R_s|}=\frac{\sigma_s}{e\mu_H}.$$

**Student:** So $\mu_H$ is an average?

**Lecturer:** Yes, with each layer's share of the conductance as its weight. Hence $\mu_2<\mu_H<\mu_1$ here. The baseline reads $N_H$ = 5.25 × 10¹¹ cm⁻² and $\mu_H$ = 1.75 × 10⁴ cm²/(V s). The density lies above $N_1$ and below $N_1+N_2$.

## Change 1: twice as many barrier electrons

**Student:** The average shifts towards the slow layer, so $\mu_H$ falls. The conductance rises. Since $N_H=\sigma_s/(e\mu_H)$, the apparent density rises on both counts. But shouldn't it rise by the number of electrons I added?

**Lecturer:** Your signs are right. For the size, differentiate:

$$\frac{\partial N_H}{\partial N_2}=1-\left(1-\frac{\mu_2}{\mu_H}\right)^2 .$$

An added electron would count fully if $\mu_2=\mu_H$. At the baseline it counts as 0.111 of an electron. For the full doubling, put $2N_2$ into the sums: $N_H$ rises to 6.66 × 10¹¹ cm⁻², and $\mu_H$ falls to 1.56 × 10⁴ cm²/(V s). Averaged over the whole change, each added electron counts as 0.117. This exceeds the initial fraction because $\mu_H$ falls along the way, which brings $\mu_2/\mu_H$ closer to one.

## Change 2: a barrier with three times the mobility

**Student:** This time I improve a layer and make nothing worse. Must the measured mobility not go up?

**Lecturer:** Two things happen to your average. The barrier's entry rises, which pulls $\mu_H$ up. Its weight also rises, and while that entry is low, the extra weight pulls $\mu_H$ down. The derivative shows which effect wins:

$$\frac{\partial\mu_H}{\partial\mu_2}=\frac{eN_2}{\sigma_s}\,(2\mu_2-\mu_H).$$

As long as the barrier has less than half the apparent mobility, improving it lowers the reading.

**Student:** But $\mu_H$ itself moves while I triple $\mu_2$. How do you know the sign doesn't flip on the way?

**Lecturer:** Locate the turning point. With $a=N_2/N_1$ and $b=\mu_2/\mu_1$, the condition $2\mu_2=\mu_H$ becomes

$$ab^2+2b-1=0,\qquad b^*=\frac{\sqrt{1+a}-1}{a}.$$

The left side is negative for $0<b<b^*$, so $\mu_H$ falls throughout that interval. In the model the turning point is at $\mu_2$ = 6670 cm²/(V s), and the tripled mobility, 3000 cm²/(V s), is still below it.

The calculation gives $\mu_H$ = 1.47 × 10⁴ cm²/(V s), down from the baseline, although $\sigma_s$ has grown by 26.1 %. With the conductance up and $\mu_H$ down, $N_H$ must rise; it reaches 7.88 × 10¹¹ cm⁻².

## Change 3: a channel with half the mobility

**Student:** Now both $\sigma_s$ and $\mu_H$ should fall. Their ratio is $eN_H$, so I can't tell the sign. And since no electron is added or removed, why should $N_H$ move at all?

**Lecturer:** Use a scaling argument. If both mobilities are multiplied by the same factor, $\sigma_s^2$ and $eP$ change by the same factor, and $N_H$ stays put. It depends on the mobilities through their ratio alone. Halving $\mu_1$ therefore does to $N_H$ what doubling $\mu_2$ would do. Doubling $\mu_2$ keeps it below the turning point, so by the reasoning of change 2 the apparent density rises.

**Student:** And the apparent mobility?

**Lecturer:** It is half the value you would get by doubling $\mu_2$. Doubling $\mu_2$ lowers $\mu_H$, so halving $\mu_1$ cuts $\mu_H$ to less than half. The derivative for the density confirms its sign:

$$\frac{\partial N_H}{\partial\mu_1}=\frac{2N_1}{\mu_H}\left(1-\frac{\mu_1}{\mu_H}\right)<0\quad\text{for }\mu_1>\mu_2 .$$

The sums give $N_H$ = 6.56 × 10¹¹ cm⁻² and $\mu_H$ = 7920 cm²/(V s).

**Student:** So if the channel slows on warming, I could mistake a rise in $N_H$ of 25.0 % for newly ionised donors?

**Lecturer:** You could. In this calculation both true densities are constant.

## Change 4: subtracting a channel that has changed slightly

**Student:** Then I'll remove the channel from the data. I cool the stack until the barrier's electrons freeze out, measure the channel alone, and subtract it at every temperature. Doesn't additivity permit that?

**Lecturer:** It does if $N_1$ and $\mu_1$ both have the same values in the cold and warm runs. Let the model's barrier freeze out completely in the cold run. With $\Delta$ meaning warm minus cold,

$$\mu_2=\frac{\Delta P}{\Delta\sigma_s},\qquad N_2=\frac{(\Delta\sigma_s)^2}{e\,\Delta P}.$$

With an unchanged channel, these return the barrier values in the table.

**Student:** The channel is degenerate. Isn't that enough?

**Lecturer:** Degeneracy puts the relevant scattering time at the Fermi energy, $\mu_1=e\tau(E_F)/m^*$. You still need a fixed density and a $\tau(E)$ and $m^*$ that do not depend on temperature. Now let the warm mobility be lower by a fraction $\delta$ = 1 %. What sign do you expect for the error?

**Student:** I subtract too much channel, so both differences come out too small. But can such a small change matter?

**Lecturer:** Compare the contributions to $P$, where mobility enters squared. The barrier contributes 0.750 % of what the cold channel contributes. The mobility drop removes $1-(1-\delta)^2$, or 1.99 %, of the channel's contribution. The loss exceeds the barrier's whole signal, so $\Delta P$ turns negative, while $\Delta\sigma_s$ stays positive.

The extracted "barrier" then looks like a hole layer, with a density of 6.32 × 10¹¹ cm⁻² and a mobility of 1770 cm²/(V s). The sign reverses once the drop exceeds

$$\delta^*=1-\sqrt{1-\frac{N_2\mu_2^2}{N_1\mu_1^2}},$$

which is 0.376 % in this model.

## Change 5: an etch that disturbs the channel

**Student:** Then I'll stay at one temperature and etch the barrier away in steps. Now the channel drops out of every difference, doesn't it?

**Lecturer:** Yes, provided the etch leaves everything below it unaltered. Let $x$ be the removed depth, $d$ the barrier's lower edge, and $n(x)$ and $\mu(x)$ its local density and mobility. Then

$$\sigma_s(x)=\sigma_1+e\int_x^d n\mu\,dx',\qquad P(x)=P_1+e\int_x^d n\mu^2\,dx',$$

where $\sigma_1$ and $P_1$ belong to the channel. Differentiation removes both constants:

$$\mu(x)=\frac{dP}{d\sigma_s},\qquad n(x)=\frac{1}{e\mu(x)}\left|\frac{d\sigma_s}{dx}\right| .$$

For a finite step, replace the derivatives by differences, before minus after. If the mobility is uniform within the slice, it equals $\Delta P/\Delta\sigma_s$, and the slice's sheet density is $(\Delta\sigma_s)^2/(e\,\Delta P)$. Your etch should give $\mu_2$ and $N_2/2$. Now 1 % of the channel's electrons vanish too, with $\mu_1$ unchanged.

**Student:** In change 4 the channel error made the extracted mobility negative. Does it do so again?

**Lecturer:** No. Here the channel's loss is counted as part of the removed slice, so it adds to both differences. The extracted mobility is the conductance-weighted average over all the lost electrons, and a few fast ones raise it:

$$\frac{\Delta P}{\Delta\sigma_s}=\frac{\tfrac12N_2\mu_2^2+\lambda N_1\mu_1^2}{\tfrac12N_2\mu_2+\lambda N_1\mu_1},$$

where $\lambda$ is the fraction of channel electrons lost. The result is 3240 cm²/(V s) instead of 1000 cm²/(V s).

**Student:** More electrons disappeared than I intended, so at least the extracted density must be too high?

**Lecturer:** Check it with $\Delta\sigma_s/(e\mu)$, using the extracted mobility for $\mu$. The numerator grows by a factor of 1.13, but the mobility in the denominator grows by a factor of 3.24. The density therefore comes out too low: 2.10 × 10¹¹ cm⁻² instead of 6.00 × 10¹¹ cm⁻².

**Student:** Can I repair the profile if I know $\lambda$ independently?

**Lecturer:** Yes. Subtract $e\lambda N_1\mu_1$ from $\Delta\sigma_s$ and $e\lambda N_1\mu_1^2$ from $\Delta P$ before forming the ratios. What remains is the barrier's own contribution, and the slice values return to $\mu_2$ and $N_2/2$.